\section*{Neutral plane of a multilayer strip and the cover that moves it}

\section{A film between two foils}

Take a brittle film so thin that its own stiffness can be ignored, and bond it between two foils. If the foils are of the same material and thickness, symmetry settles what happens in bending: one foil is stretched, the other is compressed, and the film halfway between them keeps its length.

Now let the foils differ. The lower one, the substrate, has thickness $t_s$ and modulus $M_s$; the upper one, the cover, has $t_c$ and $M_c$. Bend the strip to curvature $\kappa$ with the cover on the stretched side, and ask that the strain vanish at the film. At distance $h$ from the film the strain has magnitude $\kappa h$, so the forces per unit width are
\begin{equation}
\int_0^{t_c} M_c\kappa h\,dh=\tfrac12 M_c\kappa t_c^2\ \text{(tension)},\qquad
\int_0^{t_s} M_s\kappa h\,dh=\tfrac12 M_s\kappa t_s^2\ \text{(compression)}.
\end{equation}
If nothing pulls on the strip as a whole, these are equal:
\begin{equation}
M_ct_c^2=M_st_s^2,\qquad t_c=t_s\sqrt{M_s/M_c}.
\label{thin}
\end{equation}
The square appears because a thicker foil has both more material and, on average, more strain. A cover four times softer than the substrate must be twice as thick, not four times. What follows extends this balance to any number of layers and to a film of finite thickness and stiffness.

\section{Assumptions and theorem}

Layers $i=1,\dots,n$ are numbered from the bottom. Layer $i$ has thickness $t_i$, Young's modulus $E_i$ and Poisson ratio $\nu_i$. The coordinate $x$ runs along the strip, $y$ upward from its bottom face and $z$ across its width; $y_i$ is the mid-height of layer $i$. Positive $\kappa=1/R$ stretches the upper side, and tensile strain and stress are positive. We assume:

(a) each layer is linear, elastic and isotropic, and the layers are perfectly bonded;

(b) the total thickness is much smaller than the bending radius $R$;

(c) the strip is in pure bending, with no net axial force, and is viewed far from its ends;

(d) the width is held fixed, $\varepsilon_{zz}=0$.

\textbf{Theorem.} Under (a)--(d) the bending strain is $\varepsilon=\kappa(y-y_n)$, with
\begin{equation}
y_n=\frac{\sum_i M_it_iy_i}{\sum_i M_it_i},\qquad M_i=\frac{E_i}{1-\nu_i^2}.
\label{yn}
\end{equation}
Let $y_f$ be a chosen height in this stack, at distance $d\ge0$ below its top face, and define
\begin{equation}
S=\sum_i M_it_i(y_f-y_i).
\label{S}
\end{equation}
A cover of modulus $M_c$ bonded on top can bring the neutral plane to $y_f$ if and only if $S>0$, and its thickness is then
\begin{equation}
t_c=-d+\sqrt{d^2+\frac{2S}{M_c}}.
\label{tc}
\end{equation}

\section{Strain and stress in each layer}

\textbf{Lemma 1.} Under (a)--(d) the state
\begin{equation}
\varepsilon_{xx}=\varepsilon_0+\kappa y,\qquad \sigma_{xx}=M_i\varepsilon_{xx},\qquad \sigma_{yy}=\sigma_{xy}=0
\label{state}
\end{equation}
satisfies the equations of linear elasticity in every layer and at every interface.

\textbf{Proof.} With the width fixed and $\sigma_{yy}=0$, Hooke's law across the width reads
\begin{equation}
0=\varepsilon_{zz}=\frac{\sigma_{zz}-\nu_i\sigma_{xx}}{E_i}
\quad\Rightarrow\quad \sigma_{zz}=\nu_i\sigma_{xx}.
\end{equation}
Inserted in the law along the strip, this gives
\begin{equation}
\varepsilon_{xx}=\frac{\sigma_{xx}-\nu_i\sigma_{zz}}{E_i}=\frac{1-\nu_i^2}{E_i}\,\sigma_{xx}=\frac{\sigma_{xx}}{M_i}.
\end{equation}
The strain through the thickness is
\begin{equation}
\varepsilon_{yy}=-\frac{\nu_i(\sigma_{xx}+\sigma_{zz})}{E_i}
=-\frac{\nu_i(1+\nu_i)}{E_i}\,\frac{E_i}{1-\nu_i^2}\,\varepsilon_{xx}
=-\frac{\nu_i}{1-\nu_i}\,\varepsilon_{xx}.
\end{equation}
These strains must come from a continuous displacement. Take
\begin{align}
u_x&=x(\varepsilon_0+\kappa y),\\
u_y&=-\tfrac12\kappa x^2-\int_0^y\frac{\nu(\eta)}{1-\nu(\eta)}(\varepsilon_0+\kappa\eta)\,d\eta .
\end{align}
Both are continuous across the interfaces, even where $\nu$ jumps. Their derivatives $\partial_xu_x$ and $\partial_yu_y$ are the required strains, and the shear strain is $\partial_yu_x+\partial_xu_y=\kappa x-\kappa x=0$. Since $\sigma_{xx}$ does not depend on $x$ and the other in-plane stresses vanish, each layer is in equilibrium. The interfaces and the outer faces carry no traction, so nothing is left unbalanced there. $\square$

Plane sections therefore stay plane because the solution has that form, however different the layers are. At the ends the load may be distributed differently from \eqref{state}; the disturbance dies away along the strip, which is why (c) excludes the end regions. The length over which it dies away is of the order of the thickness or less when the layers have comparable stiffness, but it grows without bound as one interior layer is made softer in shear. With such a layer, (c) can exclude the whole bent region.

\section{Proof of the theorem}

\textbf{Neutral plane.} Let layer $i$ start at height $b_i$, so that $y_i=b_i+t_i/2$. Then
\begin{equation}
\int_{b_i}^{b_i+t_i}y\,dy=\frac{(b_i+t_i)^2-b_i^2}{2}=t_i\Bigl(b_i+\frac{t_i}{2}\Bigr)=t_iy_i .
\end{equation}
The axial force per unit width must vanish:
\begin{equation}
0=\sum_iM_i\int_{b_i}^{b_i+t_i}(\varepsilon_0+\kappa y)\,dy
=\varepsilon_0\sum_iM_it_i+\kappa\sum_iM_it_iy_i .
\label{force}
\end{equation}
Hence $\varepsilon_0=-\kappa y_n$ with $y_n$ from \eqref{yn}, and $\varepsilon_{xx}=\kappa(y-y_n)$. The curvature cancels from $y_n$: the plane is a property of the stack.

\textbf{Cover.} The mid-plane of the cover lies at $y_f+d+t_c/2$. By \eqref{yn}, the neutral plane is at $y_f$ when the stiffness-weighted distances from $y_f$ add to zero over all layers, cover included:
\begin{equation}
-S+M_ct_c\Bigl(d+\frac{t_c}{2}\Bigr)=0 .
\label{balance}
\end{equation}
The second term is positive for every $t_c>0$, so no cover works unless $S>0$. Multiplying by $2/M_c$ and completing the square gives
\begin{equation}
t_c^2+2d\,t_c=\frac{2S}{M_c}
\quad\Rightarrow\quad
(t_c+d)^2=d^2+\frac{2S}{M_c}.
\end{equation}
For $S>0$ the root with the plus sign is positive and the other is negative, which leaves \eqref{tc}. $\square$

The condition has a direct meaning. If the uncovered stack has stiffness $A_0=\sum_iM_it_i$ and neutral height $y_0$, then \eqref{S} is $S=A_0(y_f-y_0)$. A top cover pulls the neutral plane upward, so it can reach a target above $y_0$ and none below. For a target below $y_0$ the cover belongs on the bottom face; turning the strip over brings back the case treated here.

\section{One film on one substrate}

\textbf{Corollary.} For a substrate $(M_s,t_s)$ carrying a film $(M_f,t_f)$, the cover that puts the neutral plane at the film's mid-plane has
\begin{equation}
t_c=\frac12\left[-t_f+\sqrt{t_f^2+4\frac{M_s}{M_c}\,t_s(t_s+t_f)}\,\right].
\label{three}
\end{equation}

\textbf{Proof.} Here $d=t_f/2$. The film contributes nothing to $S$, because its mid-height is $y_f$ itself. The substrate's mid-plane lies $(t_s+t_f)/2$ below, so $S=M_st_s(t_s+t_f)/2$. Equation \eqref{tc} becomes
\begin{equation}
t_c=-\frac{t_f}{2}+\sqrt{\frac{t_f^2}{4}+\frac{M_s}{M_c}t_s(t_s+t_f)},
\end{equation}
and taking a factor $\tfrac12$ out of both terms gives \eqref{three}. $\square$

The film's modulus has dropped out. A layer centred on the neutral plane is stretched in one half as much as it is compressed in the other, so it exerts no net force however stiff it is. The design therefore needs no value for the film's modulus.

Two limits show how \eqref{three} behaves. For $t_f\ll t_s$ and $M_s/M_c$ of order one, write $r=\sqrt{M_s/M_c}$. To first order in $t_f$ the root is $2rt_s\sqrt{1+t_f/t_s}\approx2rt_s+rt_f$, so
\begin{equation}
t_c\approx rt_s+\tfrac12(r-1)t_f .
\end{equation}
The first term is \eqref{thin}. For a very stiff cover, with $2S/M_c\ll d^2$, the root in \eqref{tc} is approximately $d+S/(M_cd)$, and
\begin{equation}
t_c\approx\frac{S}{M_cd}=\frac{M_s}{M_c}\,\frac{t_s(t_s+t_f)}{t_f}.
\end{equation}
Now the cover is thin compared with the film, all of it acts at nearly the same distance $t_f/2$, and its thickness varies as $1/M_c$ instead of $1/\sqrt{M_c}$.

\section{Remarks on the conditions}

\textbf{Built-in stress.} Suppose layer $i$ also carries a uniform stress $s_i$ from deposition or cooling, so that $\sigma_{xx}=s_i+M_i\varepsilon_{xx}$. Equation \eqref{force} gains the term $\sum_is_it_i$, and
\begin{equation}
\varepsilon_0=-\kappa y_n-\frac{\sum_is_it_i}{\sum_iM_it_i}.
\end{equation}
The new term does not depend on $\kappa$. A change of curvature $\Delta\kappa$ therefore adds the strain $\Delta\kappa\,(y-y_n)$, with the same $y_n$ as before. ``Neutral'' means that bending adds no strain there; the total stress at that plane need not vanish.

\textbf{Free width.} A wide strip that stays flat across its width but may change that width has a uniform $\varepsilon_{zz}=e_z$. Hooke's law then gives $\sigma_{xx}=M_i(\varepsilon_{xx}+\nu_ie_z)$ and $\sigma_{zz}=M_i(e_z+\nu_i\varepsilon_{xx})$. Let $e_x$ be the axial strain at the designed plane $y_f$, let the sums include the cover, and define
\begin{equation}
A=\sum_iM_it_i,\quad P=\sum_i\nu_iM_it_i,\quad Q=\sum_i\nu_iM_it_i(y_i-y_f).
\end{equation}
Zero force along and across the strip requires
\begin{equation}
Ae_x+Pe_z=0,\qquad Pe_x+Ae_z+\kappa Q=0 .
\end{equation}
The first equation has no curvature term because the design made $\sum_iM_it_i(y_i-y_f)=0$. It gives $e_z=-Ae_x/P$; inserting this in the second and multiplying by $P$ yields
\begin{equation}
(P^2-A^2)e_x+\kappa PQ=0\quad\Rightarrow\quad e_x=\frac{\kappa PQ}{A^2-P^2}.
\label{free}
\end{equation}
If all Poisson ratios are equal, $Q=0$ and the design is unaffected.

\textbf{Narrow strip.} A narrow strip can also curl across its width. With equal Poisson ratios each layer is then in uniaxial tension or compression, $\sigma_{xx}=E_i\varepsilon_{xx}$, and the weights are $E_i$. These differ from $M_i$ by a common factor, so the plane is the same. With unequal ratios the layers would contract by different amounts where they meet, and the weights $E_i$ are an approximation.

\textbf{Thickness error.} Adding $dt_c$ to the cover adds stiffness $M_c\,dt_c$ at its top face, a distance $t_c+d$ above the designed plane. The weighted mean moves by
\begin{equation}
\frac{dy_n}{dt_c}=\frac{M_c(t_c+d)}{\sum_iM_it_i}.
\label{sens}
\end{equation}

\textbf{A test by full elasticity.} Equations \eqref{yn} and \eqref{tc} were compared with a two-dimensional finite-element solution at fixed width, in which neither plane sections nor the moduli $M_i$ were put in. From the bottom, the layers had $(E,\nu,t)=(4,0.35,1)$, $(1,0.45,0.4)$ and $(30,0.25,0.2)$, in arbitrary units of modulus and with the substrate thickness as unit of length. The target was the middle of the stiff layer, at height 1.5. For a cover with $E=2$ and $\nu=0.40$, \eqref{tc} gives $t_c=1.8913$. A strip of length 40, loaded by a couple at one end, had its neutral plane at 1.5 to within $10^{-4}$ of the total thickness, and far from the load its strain departed from a straight line by about $2\times10^{-9}$ of the largest strain. Weighting by $E$ alone would put the plane at 1.4884, which this solution excludes.

\section{An oxide electrode on a polymer foil}

Consider an In$_2$O$_3$ film on a polyester-like substrate under a softer polymer cover, bent to $R=5$ mm with the cover outside. The parameters are rough typical values: $E=4$, 120 and 2.5 GPa and $\nu=0.35$, 0.30 and 0.40 for substrate, film and cover, with $t_s=50\ \mu$m and $t_f=0.15\ \mu$m. The fixed-width moduli are
\begin{equation}
M_s=\frac{4}{1-0.35^2}=4.558,\quad M_f=131.9,\quad M_c=2.976\ \text{GPa}.
\end{equation}

Without a cover, the stiffnesses $M_it_i$ are 227.9 GPa$\,\mu$m for the substrate and 19.8 GPa$\,\mu$m for the film, so
\begin{equation}
y_0=\frac{227.9\times25+19.8\times50.075}{227.9+19.8}=27.0\ \mu\text{m}.
\end{equation}
The film's mid-plane is 23.1 $\mu$m higher, and its strain is $23.1/5000=0.46\,\%$.

For the cover, the thin-film estimate is $50\sqrt{4.558/2.976}=61.88\ \mu$m, and \eqref{three} gives $t_c=61.90\ \mu$m. The neutral plane moves to the film's mid-height, 50.075 $\mu$m. In the ideal model the film's faces then carry $\pm t_f/(2R)=\pm0.0015\,\%$. The polymers take the strain instead: $-1.0\,\%$ at the outer face of the substrate and $1.24\,\%$ at that of the cover.

The ideal film strain is smaller than what the model leaves out. The strains below are those at the film's mid-plane, with the cover thickness and $R$ held at their design values except where a change is named; for temperature and finite curvature only a scale is given.

\textbf{Width.} The free-width formula \eqref{free} gives $0.0057\,\%$. For a narrow strip, letting the transverse moment vanish as well gives $0.011\,\%$; at this radius that applies only to widths well below about 0.6 mm, beyond which the curl across the width flattens out. Weights $E_i$ would call for a cover of 63.3 $\mu$m there, 1.4 $\mu$m more than the fixed-width design.

\textbf{Thickness.} Equation \eqref{sens} gives $2.976\times61.97/431.9=0.427$. A cover $5\,\%$ too thick, by 3.1 $\mu$m, moves the plane up by about 1.3 $\mu$m and leaves the film below it, in compression, at $-0.027\,\%$.

\textbf{Cover modulus.} If warmth or creep lowers $M_c$ by $30\,\%$ while $M_s$ stays the same, the plane sinks and the film is stretched by $0.091\,\%$, about one fifth of its uncovered strain. If both polymers softened by the same factor, the plane would stay at the film, because only the ratio $M_s/M_c$ enters \eqref{three}.

\textbf{Temperature.} With expansion coefficients of roughly 20 ppm/K for the polymers and 7 ppm/K for the oxide, warming by 40 K with the width free to expand produces a misfit of $13\times10^{-6}\times40=0.052\,\%$. The film takes up most of it as tension, $0.050\,\%$ in a strip held flat, because it supplies only 20 of the 432 GPa$\,\mu$m of total stiffness. This assumes that both polymers expand alike. Soft covers often expand more than polyester, and a cover at 60 ppm/K would raise the film's strain to $0.12\,\%$. This strain does not change sign with the direction of bending. Shifting the neutral plane can offset it at one radius and in one direction, but not in the flat strip, and it makes the strain larger when the strip is bent the other way.

\textbf{Finite curvature.} The strain terms dropped in (b) are of order $(t_c/R)^2=0.015\,\%$. This scale overstates the shift at the film. Finite bending with the same elastic constants puts the film's mid-plane at $-0.002\,\%$, $+0.004\,\%$ or $+0.01\,\%$ when Hooke's law is written in Green, engineering or logarithmic strain. The shift thus depends on the nonlinear law of the polymers and is as large as the ideal strain at the film's faces or several times larger.

\textbf{Bonding.} If the cover slides without friction, no axial force passes between it and the film. Force balance then holds for each part separately, and at the same $R$ the film returns to its uncovered $0.46\,\%$. A soft adhesive lies between this case and the theorem, even when it is perfectly bonded. A layer of shear modulus $G$ and thickness $h$ passes axial force between parts of stiffness $A_1$ and $A_2$, at prescribed curvature, over a length $[(G/h)(1/A_1+1/A_2)]^{-1/2}$. For $h=25\ \mu$m, with the cover redesigned to 42 $\mu$m, this length is 4.5 mm at $G=0.1$ MPa. In the middle of a half-turn bend with long flat ends, this estimate leaves the film at about $0.08\,\%$, and at $0.27\,\%$ for $G=0.01$ MPa.

Such stacks represent flexible transparent electrodes, whose oxide films typically crack at strains of roughly one percent. By that measure the uncovered film would survive a single bend to 5 mm, and the cover adds margin. At 2 mm the linear model gives the uncovered film $0.461\times5/2=1.15\,\%$, and the cover would matter more; but the outer polymer faces would then reach $2.5\,\%$ and $3.1\,\%$, where linear elasticity of such foils is doubtful. A cover of 62 $\mu$m is a laminated foil rather than a thin protective coating. With the cover bonded directly, the assumed $30\,\%$ loss of cover modulus and the thermal misfit have the largest effects, about $0.09\,\%$ and $0.05$ to $0.12\,\%$. Since warmth can cause both, they can add, to $0.15$ to $0.2\,\%$. For a cover bonded without a soft interlayer at this radius, a realistic aim is thus a film strain of $0.1$ to $0.2\,\%$, not the $0.0015\,\%$ of the ideal design. The values for the three-layer design are collected in the numerical output below.

\section*{Values computed for the example and the checks}
\begin{verbatim}
TEST STACK (lengths in units of the substrate thickness)
designed cover thickness: 1.8913 
target height: 1.5 
neutral height, finite elements: 1.5 
neutral height if weighted by E alone: 1.4884 
largest departure from a straight strain line: 1.6e-09 
INPUTS (rough typical values)
substrate Young's modulus: 4 GPa
substrate Poisson ratio: 0.35 
In2O3 film Young's modulus: 120 GPa
In2O3 film Poisson ratio: 0.3 
cover Young's modulus: 2.5 GPa
cover Poisson ratio: 0.4 
substrate thickness: 50 um
film thickness: 0.15 um
bending radius: 5 mm
DESIGN
substrate fixed-width modulus: 4.558 GPa
film fixed-width modulus: 131.9 GPa
cover fixed-width modulus: 2.976 GPa
film mid-height: 50.075 um
neutral height without cover: 27 um
cover thickness: 61.9 um
cover thickness, thin-film estimate: 61.88 um
cover thickness for a narrow strip (E weights): 63.27 um
neutral height with cover: 50.075 um
plane shift per unit cover thickness: 0.427 um/um
BENDING STRAIN (top side in tension)
film mid-plane without cover: 0.461 %
film upper face with cover: 0.0015 %
substrate outer face with cover: -1 %
cover outer face: 1.24 %
NEGLECTED EFFECTS (strain at film mid-plane, designed cover)
wide strip, width free to change: 0.0057 %
narrow strip, free to curl: 0.011 %
cover 5 % too thick: -0.027 %
cover modulus 30 % lower: 0.091 %
substrate thermal expansion: 20 ppm/K
film thermal expansion: 7 ppm/K
warming: 40 K
thermal misfit strain: 0.052 %
second-order bending, scale (t_c/R)^2: 0.015 %
\end{verbatim}
